# Shear-lag film stress near a free edge on a compliant layer: a numerical check

```python
"""
Shear lag in a film strip on a compliant layer over a rigid substrate.
Result under test, with x measured from the strip centre:
  stress(x) = blanket * (1 - cosh(x/lag) / cosh(half_width/lag))
  lag = sqrt(plane_modulus * film_h * layer_t / layer_shear_modulus)
blanket: equal-biaxial stress of an unpatterned film, tension positive
plane_modulus: E/(1-nu^2) of the film; film_h, layer_t: thicknesses
Internal units: micrometre and MPa. Material data are rough typical values.
"""
import numpy as np
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

film_E, film_nu = 120e3, 0.34
layer_E, layer_nu = 3e3, 0.35
wafer_E, wafer_nu = 130e3, 0.28
film_h, layer_t, wafer_h = 5.0, 5.0, 775.0
half_width = 300.0
film_cte, wafer_cte, cooling = 17e-6, 2.6e-6, 60.0
film_yield, layer_shear_yield = 200.0, 50.0

mismatch = (film_cte - wafer_cte) * cooling
film_biaxial = film_E / (1 - film_nu)
wafer_biaxial = wafer_E / (1 - wafer_nu)
plane_modulus = film_E / (1 - film_nu**2)
wafer_plane = wafer_E / (1 - wafer_nu**2)
layer_G = layer_E / (2 * (1 + layer_nu))
stiffness = layer_G / layer_t
blanket = film_biaxial * mismatch
lag = np.sqrt(plane_modulus * film_h / stiffness)


def stress_law(x, half, length):
    return blanket * (1 - np.cosh(x / length) / np.cosh(half / length))


# Elastic relations from the full stiffness tensor with a stress-free top.
def membrane_stiffness(c11, c12, c44, axes):
    d = np.eye(3)
    tensor = c12 * np.einsum('ij,kl->ijkl', d, d)
    tensor += c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
    for a in range(3):
        tensor[a, a, a, a] += c11 - c12 - 2 * c44
    tensor = np.einsum('ai,bj,ck,dl,ijkl->abcd',
                       axes, axes, axes, axes, tensor)
    pairs = [(0, 0), (1, 1), (0, 1), (2, 2), (1, 2), (0, 2)]
    v = np.array([[tensor[p + q] for q in pairs] for p in pairs])
    return v[:3, :3] - v[:3, 3:] @ np.linalg.solve(v[3:, 3:], v[3:, :3])


def isotropic_constants(young, nu):
    scale = young / ((1 + nu) * (1 - 2 * nu))
    return scale * (1 - nu), scale * nu, young / (2 * (1 + nu))


q = membrane_stiffness(*isotropic_constants(film_E, film_nu), np.eye(3))
assert np.isclose(q[0, 0], plane_modulus, rtol=1e-10)
assert np.isclose((q[0, 0] + q[0, 1]) * mismatch, blanket, rtol=1e-10)
edge_strain = -q[0, 1] * mismatch / q[0, 0]
edge_along = q[1, 0] * edge_strain + q[1, 1] * mismatch
assert np.isclose(edge_along, (1 - film_nu) * blanket, rtol=1e-10)


# Minimum-energy chain: film segments stretch, interface springs shear.
def spring_chain(modulus, thickness, spring, half, n=6000):
    dx = half / n
    bar = modulus * thickness / dx
    bands = np.zeros((3, n))
    bands[0, 1:] = -bar
    bands[1] = 2 * bar + spring * dx
    bands[1, -1] = bar + spring * dx / 2
    bands[2, :-1] = -bar
    force = np.zeros(n)
    force[-1] = -blanket * thickness
    u = np.r_[0.0, solve_banded((1, 1), bands, force)]
    x_mid = (np.arange(n) + 0.5) * dx
    return x_mid, blanket + modulus * np.diff(u) / dx, u


widths = [100.0, 200.0, 2 * half_width]
for width in widths:
    x, stress, u = spring_chain(plane_modulus, film_h, stiffness, width / 2)
    law = stress_law(x, width / 2, lag)
    assert np.max(abs(stress - law)) < 1e-4 * blanket
    edge_u_law = blanket * lag / plane_modulus * np.tanh(width / 2 / lag)
    assert np.isclose(-u[-1], edge_u_law, rtol=1e-4)
    edge_tau_law = blanket * film_h / lag * np.tanh(width / 2 / lag)
    assert np.isclose(-stiffness * u[-1], edge_tau_law, rtol=1e-4)
    carried = -stiffness * np.trapezoid(u, dx=width / 2 / 6000) \
        if hasattr(np, 'trapezoid') else \
        -stiffness * np.trapz(u, dx=width / 2 / 6000)
    centre_force = film_h * stress_law(0.0, width / 2, lag)
    assert np.isclose(carried, centre_force, rtol=1e-3)


def chain_decay(modulus, thickness, spring):
    x, stress, _ = spring_chain(modulus, thickness, spring, 1500.0)
    deficit = 1 - stress / blanket
    i, j = np.searchsorted(x, [1420.0, 1480.0])
    return (x[j] - x[i]) / np.log(deficit[j] / deficit[i])


base_decay = chain_decay(plane_modulus, film_h, stiffness)
assert np.isclose(base_decay, lag, rtol=1e-3)
for factors, expected in [((4, 1, 1), 2), ((1, 4, 1), 2), ((1, 1, 4), 0.5)]:
    changed = chain_decay(plane_modulus * factors[0], film_h * factors[1],
                          stiffness * factors[2])
    assert np.isclose(changed / base_decay, expected, rtol=2e-3)


# Two-dimensional plane-strain section, nine-node elements.
# The blanket state is superposed on the response to an edge traction
# that cancels the blanket stress. The layer continues past the film.
def graded(length, first, ratio):
    n = int(np.ceil(np.log(1 + length * (ratio - 1) / first)
                    / np.log(ratio)))
    return length * (ratio**np.arange(n + 1) - 1) / (ratio**n - 1)


mass = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
stiff = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / 3
cross = np.array([[-3, 4, -1], [-4, 0, 4], [1, -4, 3]]) / 6
mixed_a, mixed_b = np.kron(cross.T, cross), np.kron(cross, cross.T)


def simpson_mean(n):
    w = np.zeros(2 * n + 1)
    for e in range(n):
        w[2 * e:2 * e + 3] += np.array([1, 4, 1]) / (6 * n)
    return w


def section(half, layer_young, elastic_wafer):
    n_layer, n_film = 8, 4
    inner = half - graded(half, 0.25, 1.12)[::-1]
    xs = np.r_[inner, half + graded(3000.0, 0.25, 1.12)[1:]]
    ys = np.r_[np.linspace(0, layer_t, n_layer + 1),
               layer_t + np.linspace(0, film_h, n_film + 1)[1:]]
    n_wafer = 0
    if elastic_wafer:
        below = -graded(3000.0, 0.8, 1.3)[::-1][:-1]
        n_wafer = len(below)
        ys = np.r_[below, ys]
    n_in, nx, ny = len(inner) - 1, 2 * len(xs) - 1, 2 * len(ys) - 1
    film_c = isotropic_constants(film_E, film_nu)
    layer_c = isotropic_constants(layer_young, layer_nu)
    wafer_c = isotropic_constants(wafer_E, wafer_nu)
    rows, cols, vals = [], [], []
    for ex in range(len(xs) - 1):
        a = xs[ex + 1] - xs[ex]
        for ey in range(len(ys) - 1):
            if ey >= n_wafer + n_layer:
                if ex >= n_in:
                    continue
                c11, c12, g = film_c
            else:
                c11, c12, g = layer_c if ey >= n_wafer else wafer_c
            b = ys[ey + 1] - ys[ey]
            kx = np.kron(stiff, mass) * b / a
            ky = np.kron(mass, stiff) * a / b
            kuv = c12 * mixed_a + g * mixed_b
            ke = np.block([[c11 * kx + g * ky, kuv],
                           [kuv.T, c11 * ky + g * kx]])
            ids = ((2 * ex + np.arange(3))[:, None] * ny
                   + 2 * ey + np.arange(3)).ravel()
            dof = np.r_[2 * ids, 2 * ids + 1]
            rows.append(np.repeat(dof, 18))
            cols.append(np.tile(dof, 18))
            vals.append(ke.ravel())
    size = 2 * nx * ny
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(size, size)).tocsr()
    active = matrix.diagonal() > 0
    active[2 * np.arange(ny)] = False
    bottom = np.arange(nx) * ny
    active[2 * bottom] = False
    active[2 * bottom + 1] = False
    interface = 2 * (n_wafer + n_layer)
    base = 2 * n_wafer
    load = np.zeros(size)
    face = 2 * n_in * ny + np.arange(interface, ny)
    load[2 * face] = -blanket * film_h * simpson_mean(n_film)
    free = np.flatnonzero(active)
    answer = np.zeros(size)
    answer[free] = spsolve(matrix[free][:, free].tocsc(), load[free])
    u = answer[0::2].reshape(nx, ny)[:2 * n_in + 1]
    v = answer[1::2].reshape(nx, ny)[:2 * n_in + 1]
    dx = np.diff(inner)
    x_mid = (inner[1:] + inner[:-1]) / 2
    ux = (u[2::2, interface:] - u[:-2:2, interface:]) \
        @ simpson_mean(n_film) / dx
    vy = (v[1::2, -1] - v[1::2, interface]) / film_h
    stress = blanket + film_c[0] * ux + film_c[1] * vy
    vx = (v[2::2, base:interface + 1] - v[:-2:2, base:interface + 1]) \
        @ simpson_mean(n_layer) / dx
    shear = -layer_c[2] * ((u[1::2, interface] - u[1::2, base])
                           / layer_t + vx)
    return x_mid, stress, shear


def deviation(x, stress, half, length):
    keep = half - x > film_h
    return np.max(abs(stress - stress_law(x, half, length))[keep]) / blanket


x2, stress2, shear2 = section(half_width, layer_E, False)
dev = deviation(x2, stress2, half_width, lag)
# The neglected layer material beyond the edge has relative order t/lag.
fringe_bound = 1.5 * layer_t / lag
assert dev < fringe_bound
window = (half_width - x2 > lag / 2) & (half_width - x2 < 2 * lag)
slope = np.polyfit(x2[window], np.log(1 - stress2[window] / blanket), 1)[0]
lag2 = 1 / slope
assert abs(lag2 / lag - 1) < 0.04
probe = half_width - lag / 2
shear_probe = np.interp(probe, x2, shear2)
shear_probe_law = blanket * film_h / lag * np.sinh(probe / lag) \
    / np.cosh(half_width / lag)
assert abs(shear_probe / shear_probe_law - 1) < fringe_bound

xs_soft, stress_soft, _ = section(half_width, layer_E / 10, False)
dev_soft = deviation(xs_soft, stress_soft, half_width, lag * np.sqrt(10))
assert dev_soft < 0.6 * dev

_, stress_narrow, _ = section(widths[0] / 2, layer_E, False)
narrow_law = stress_law(0.0, widths[0] / 2, lag)
assert abs(stress_narrow[0] - narrow_law) < fringe_bound * blanket

_, stress_elastic, _ = section(half_width, layer_E, True)
tail = (stress2[0] - stress_elastic[0]) / blanket
tail_law = 4 * film_h * plane_modulus / (np.pi * wafer_plane
                                         * (half_width - lag))
# Lumping the spread edge shear into two line forces is a rough estimate.
assert 0.7 < tail / tail_law < 1.5

# Wafer bow: blanket film and wafer as a free two-layer plate.
z0, z1 = wafer_h / 2, wafer_h / 2 + film_h
film_m = [film_biaxial * (z1**n - z0**n) / n for n in (1, 2, 3)]
wafer_m = [wafer_biaxial * (z0**n - (-z0)**n) / n for n in (1, 2, 3)]
m0, m1, m2 = np.add(film_m, wafer_m)
strain0, curvature = np.linalg.solve(
    [[m0, m1], [m1, m2]], [-film_m[0] * mismatch, -film_m[1] * mismatch])
bow_loss = -(strain0 + curvature * (z0 + z1) / 2) / mismatch
bow_law = 4 * film_biaxial * film_h / (wafer_biaxial * wafer_h)
assert abs(bow_loss / bow_law - 1) < 0.05

# Copper texture, from rough cubic constants in MPa.
# The (001) lag is for x along [100] and depends on that direction.
cubic = (168e3, 121e3, 75e3)
axes_111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
axes_111 /= np.linalg.norm(axes_111, axis=1)[:, None]
texture = []
for name, axes in [('(001)', np.eye(3)), ('(111)', axes_111)]:
    q = membrane_stiffness(*cubic, axes)
    texture.append((name, np.sqrt(q[0, 0] * film_h / stiffness),
                    (q[0, 0] + q[0, 1]) * mismatch))

print(f"film E {film_E/1e3:.0f} GPa, nu {film_nu:.2f}")
print(f"layer E {layer_E/1e3:.1f} GPa, nu {layer_nu:.2f}")
print(f"wafer E {wafer_E/1e3:.0f} GPa, nu {wafer_nu:.2f}")
print(f"film, layer, wafer thickness {film_h:.0f}, {layer_t:.0f}, "
      f"{wafer_h:.0f} um")
print(f"strip full width {2*half_width:.0f} um, cooling {cooling:.0f} K")
print(f"expansion film, wafer {film_cte*1e6:.1f}, "
      f"{wafer_cte*1e6:.1f} ppm/K")
print(f"mismatch strain {mismatch:.3e}")
print(f"film biaxial modulus {film_biaxial/1e3:.1f} GPa")
print(f"film plane-strain modulus {plane_modulus/1e3:.1f} GPa")
print(f"layer shear modulus {layer_G/1e3:.3f} GPa")
print(f"interface stiffness {stiffness:.1f} MPa/um")
print(f"blanket stress {blanket:.1f} MPa")
print(f"shear-lag length {lag:.1f} um")
print(f"film_h/lag {film_h/lag:.3f}, layer_t/lag {layer_t/lag:.3f}")
print(f"half width/lag {half_width/lag:.2f}")
for part in (0.5, 0.9, 0.99):
    print(f"wide strip: {100*part:.0f} % of blanket at "
          f"{-lag*np.log(1-part):.1f} um")
for s in (10.0, 50.0, 100.0, 200.0):
    value = stress_law(half_width - s, half_width, lag)
    value2 = np.interp(half_width - s, x2, stress2)
    print(f"stress {s:.0f} um from edge: law {value:.1f}, "
          f"2D {value2:.1f} MPa")
for width in widths:
    print(f"centre stress, width {width:.0f} um: "
          f"{stress_law(0.0, width/2, lag):.1f} MPa")
print(f"2D centre stress, width {widths[0]:.0f} um: "
      f"{stress_narrow[0]:.1f} MPa")
edge_u = blanket * lag / plane_modulus * np.tanh(half_width / lag)
edge_tau = stiffness * edge_u
print(f"edge inward displacement {edge_u*1e3:.1f} nm")
print(f"edge shear stress {edge_tau:.2f} MPa")
print(f"edge layer shear strain {100*edge_tau/layer_G:.2f} %")
print(f"stress along the edge {edge_along:.1f} MPa")
print(f"2D decay length {lag2:.1f} um")
print(f"largest 2D deviation {100*dev:.1f} % of blanket")
print(f"same, layer 10 times softer {100*dev_soft:.1f} %")
print(f"shear half a lag inside: law {shear_probe_law:.2f}, "
      f"2D {shear_probe:.2f} MPa")
print(f"deep elastic substrate, centre loss: 2D {100*tail:.2f} %, "
      f"estimate {100*tail_law:.2f} %")
print(f"wafer bow, blanket loss: plate {100*bow_loss:.2f} %, "
      f"estimate {100*bow_law:.2f} %")
print(f"rough cubic constants {cubic[0]/1e3:.0f}, {cubic[1]/1e3:.0f}, "
      f"{cubic[2]/1e3:.0f} GPa")
for name, length, stress in texture:
    print(f"copper {name}: lag {length:.1f} um, blanket {stress:.1f} MPa")
print(f"lag if layer modulus relaxes to half {lag*np.sqrt(2):.1f} um")
print(f"rough yield: film {film_yield:.0f} MPa, "
      f"layer shear {layer_shear_yield:.0f} MPa")
print(f"load/yield: film {blanket/film_yield:.2f}, "
      f"layer {edge_tau/layer_shear_yield:.2f}")
print("no test failed")
```

It prints:

```
film E 120 GPa, nu 0.34
layer E 3.0 GPa, nu 0.35
wafer E 130 GPa, nu 0.28
film, layer, wafer thickness 5, 5, 775 um
strip full width 600 um, cooling 60 K
expansion film, wafer 17.0, 2.6 ppm/K
mismatch strain 8.640e-04
film biaxial modulus 181.8 GPa
film plane-strain modulus 135.7 GPa
layer shear modulus 1.111 GPa
interface stiffness 222.2 MPa/um
blanket stress 157.1 MPa
shear-lag length 55.3 um
film_h/lag 0.090, layer_t/lag 0.090
half width/lag 5.43
wide strip: 50 % of blanket at 38.3 um
wide strip: 90 % of blanket at 127.2 um
wide strip: 99 % of blanket at 254.5 um
stress 10 um from edge: law 26.0, 2D 34.0 MPa
stress 50 um from edge: law 93.5, 2D 97.2 MPa
stress 100 um from edge: law 131.4, 2D 132.6 MPa
stress 200 um from edge: law 152.8, 2D 152.9 MPa
centre stress, width 100 um: 47.9 MPa
centre stress, width 200 um: 107.0 MPa
centre stress, width 600 um: 155.7 MPa
2D centre stress, width 100 um: 52.6 MPa
edge inward displacement 64.0 nm
edge shear stress 14.21 MPa
edge layer shear strain 1.28 %
stress along the edge 103.7 MPa
2D decay length 55.9 um
largest 2D deviation 5.2 % of blanket
same, layer 10 times softer 1.9 %
shear half a lag inside: law 8.62, 2D 8.16 MPa
deep elastic substrate, centre loss: 2D 2.86 %, estimate 2.50 %
wafer bow, blanket loss: plate 2.56 %, estimate 2.60 %
rough cubic constants 168, 121, 75 GPa
copper (001): lag 42.7 um, blanket 99.1 MPa
copper (111): lag 62.4 um, blanket 224.5 MPa
lag if layer modulus relaxes to half 78.1 um
rough yield: film 200 MPa, layer shear 50 MPa
load/yield: film 0.79, layer 0.28
no test failed
```
